# Why quantum lifetime is far shorter than transport lifetime in modulation-doped channels: a program that tests the result

```python
# Result under test: remote donors make the transport lifetime tau_t much longer
# than the quantum lifetime tau_q; tau_t/tau_q -> (2 k d)^2 (1 + 2/(s d)).
# k: Fermi wave number, d: donor distance, s: Thomas-Fermi wave number.
# Model: zero-thickness electron gas, spin 2, one valley, uncorrelated donors,
# zero temperature, elastic weak scattering.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import j0

hbar, e = const.hbar, const.e
mass_ratio, eps_r = 0.07, 13.0
m = mass_ratio * const.m_e
eps = eps_r * const.epsilon_0
n = 3.0e15
N = n
d = 30e-9
k = np.sqrt(2 * np.pi * n)
s = m * e**2 / (2 * np.pi * eps * hbar**2)
EF = (hbar * k)**2 / (2 * m)
vF = hbar * k / m

nodes, weights = np.polynomial.legendre.leggauss(500)
u = (nodes + 1) / 2
theta_nodes = np.pi * u**2
theta_weights = weights * np.pi * u


def angle_weight(theta, kd, sk):
    """Squared screened potential relative to its q=0 value."""
    q = 2 * np.sin(theta / 2)
    return (sk / (q + sk))**2 * np.exp(-2 * q * kd)


def angular_integrals(kd, sk, correlation_kd=None):
    w = angle_weight(theta_nodes, kd, sk)
    if correlation_kd is not None:
        q = 2 * np.sin(theta_nodes / 2)
        w = w * q**2 / (q**2 + correlation_kd**-2)
    return (np.sum(theta_weights * w),
            np.sum(theta_weights * w * (1 - np.cos(theta_nodes))))


def lifetimes(distance, correlated=False):
    corr = k * distance if correlated else None
    iq, it = angular_integrals(k * distance, s / k, corr)
    prefactor = N * np.pi * hbar / m
    return 1 / (prefactor * iq), 1 / (prefactor * it)


tau_q, tau_t = lifetimes(d)
ratio = tau_t / tau_q

# Screened potential: finite-difference Poisson equation with induced sheet.
q_test, s_test, d_test, step = 1.0, 3.0, 1.2, 0.005
origin = 2000
donor = origin + round(d_test / step)
size = donor + 2001
band = np.zeros((3, size))
band[0, 1:] = -1 / step**2
band[2, :-1] = -1 / step**2
band[1] = 2 / step**2 + q_test**2
band[1, origin] += 2 * s_test / step
source = np.zeros(size)
source[donor] = 1 / step
phi_sheet = solve_banded((1, 1), band, source)[origin]
phi_formula = np.exp(-q_test * d_test) / (2 * (q_test + s_test))
assert abs(phi_sheet / phi_formula - 1) < 1e-3

# Static response: principal-value integral over the occupied Fermi disk.
response = []
for q in (0.3, 1.0, 1.7):
    integral = quad(lambda x: np.sqrt(max(0.0, 1 - x*x)), -1, 1,
                    weight='cauchy', wvar=-q / 2)[0]
    response.append(2 * integral / (np.pi * q))
assert np.max(np.abs(np.array(response) - 1)) < 1e-5
response_3k = 2 / (3 * np.pi) * quad(
    lambda x: np.sqrt(max(0.0, 1 - x*x)) / (x + 1.5), -1, 1)[0]
assert response_3k < 0.9

# Golden rule: explicit sum over final momenta with a narrow energy Gaussian.
# Its finite width and the cusp at zero transfer justify a 2 percent tolerance.
h = 0.002
axis = np.arange(-550, 551) * h
kx, ky = np.meshgrid(axis, axis, indexing='ij')
radius = np.hypot(kx, ky)
width = 0.01
delta = np.exp(-0.5 * ((radius**2 - 1) / width)**2)
delta /= np.sqrt(2 * np.pi) * width * EF
transfer = k * np.hypot(kx - 1, ky)
potential = e**2 * np.exp(-transfer * d) / (2 * eps * (transfer + s))
summand = potential**2 * delta
factor = 2 * np.pi / hbar * N * (h * k)**2 / (2 * np.pi)**2
cosine = kx / np.maximum(radius, 1e-12)
grid_q = factor * np.sum(summand)
grid_t = factor * np.sum(summand * (1 - cosine))
assert abs(grid_q * tau_q - 1) < 0.02
assert abs(grid_t * tau_t - 1) < 0.02

# Direction random walk: the mean velocity must fall to 1/e at tau_t.
rng = np.random.default_rng(12)
theta = np.linspace(0, np.pi, 50001)
w = angle_weight(theta, k * d, s / k)


def cumulative(values):
    c = np.concatenate(([0.0], np.cumsum((values[1:] + values[:-1]) / 2)))
    return c / c[-1]


cdf_q = cumulative(w)
cdf_t = cumulative(w * (1 - np.cos(theta)))
walkers = 40000
counts = rng.poisson(tau_t / tau_q, walkers)
total = counts.sum()
turns = np.interp(rng.random(total), cdf_q, theta)
turns *= rng.choice([-1, 1], total)
owners = np.repeat(np.arange(walkers), counts)
direction = np.bincount(owners, weights=turns, minlength=walkers)
walk_velocity = np.mean(np.cos(direction))
assert abs(walk_velocity - np.exp(-1)) < 0.015  # sampling noise

# Remote small-angle law against the full angular integral.
large_kd, sk = 200.0, 1.5
iq, it = angular_integrals(large_kd, sk)
law = (2 * large_kd)**2 * (1 + 2 / (sk * large_kd))
assert abs((iq / it) / law - 1) < 1e-3
iq_iso, it_iso = angular_integrals(0.0, 1e9)
assert abs(iq_iso / it_iso - 1) < 1e-6

sd2 = 2 * s * d
J0 = quad(lambda x: np.exp(-x) / (1 + x / sd2)**2, 0, 80)[0]
J2 = quad(lambda x: x*x/2 * np.exp(-x) / (1 + x / sd2)**2, 0, 80)[0]
ratio_leading = (2 * k * d)**2
ratio_first = ratio_leading * (1 + 2 / (s * d))
ratio_small = ratio_leading * J0 / J2
assert abs(ratio / ratio_small - 1) < 0.04  # finite-angle correction

# Real-space potential, then phases and deflections of straight passages.
for r in (0.0, 0.7, 2.0):
    hankel = quad(lambda q: q * np.exp(-q) * j0(q * r), 0, 60, limit=200)[0]
    assert abs(hankel - (1 + r*r)**-1.5) < 1e-7
t = np.linspace(-7, 7, 1401)
path = np.sinh(t)
jacobian = np.cosh(t) * (t[1] - t[0])
unit_potential = (1 + path[:, None]**2 + path[None, :]**2)**-1.5 / (2*np.pi)
phase = np.pi / large_kd * np.sum(unit_potential * jacobian[:, None], axis=0)
deflection = np.gradient(phase, path, edge_order=2) / large_kd
phase_rate = large_kd * np.sum(phase**2 * jacobian)
turn_rate = large_kd * np.sum(deflection**2 / 2 * jacobian)
iq_strong, it_strong = angular_integrals(large_kd, 1e8)
assert abs(phase_rate / (np.pi * iq_strong) - 1) < 2e-3
assert abs(turn_rate / (np.pi * it_strong) - 1) < 2e-3
phase_closed = 1 / (large_kd * (1 + path**2))
assert np.max(np.abs(phase - phase_closed)) < 1e-4 / large_kd


# Phase variance on a cyclotron circle relative to a straight path,
# in the limit of strong screening.
def orbit_factor(radius_over_d):
    R = radius_over_d
    value = 2 * quad(lambda x: (4 + (2*R*np.sin(x/(2*R)))**2)**-1.5,
                     0, np.pi * R, points=[min(2.0, R), min(10.0, 2*R)],
                     limit=300)[0]
    return value / 0.5


assert abs(orbit_factor(50.0) - 1) < 0.01
B = 0.5
omega_c = e * B / m
R_c = hbar * k / (e * B)
orbit_correction = orbit_factor(R_c / d)
damping_q = np.exp(-np.pi / (omega_c * tau_q))
damping_t = np.exp(-np.pi / (omega_c * tau_t))

# Other disorder: separate addition of rates and suppressed small transfers.
# The distance scan keeps the weak-scattering formula throughout. That formula
# fails at d=0, where the lifetimes are only rough estimates, and at 10 nm it
# still puts tau_t more than a tenth too low.
tau_background = 50e-12
total_q = 1 / (1 / tau_q + 1 / tau_background)
total_t = 1 / (1 / tau_t + 1 / tau_background)
corr_q, corr_t = lifetimes(d, correlated=True)
assert total_t / total_q < ratio
assert corr_t / corr_q < ratio
assert corr_q / tau_q > corr_t / tau_t
scan = [(x, *lifetimes(x * 1e-9)) for x in (0, 10, 20, 30, 50)]
assert np.all(np.diff([b / a for x, a, b in scan]) > 0)

leading_q = 2 * m * k * d / (np.pi * hbar * N)
leading_t = 8 * m * (k * d)**3 / (np.pi * hbar * N)
median_q = np.degrees(np.interp(0.5, cdf_q, theta))
median_t = np.degrees(np.interp(0.5, cdf_t, theta))
print(f"effective mass = {mass_ratio:.2f} electron masses")
print(f"relative permittivity = {eps_r:.1f}")
print(f"electron density = {n/1e4:.2e} cm^-2")
print(f"donor density = {N/1e4:.2e} cm^-2")
print(f"donor distance d = {d*1e9:.1f} nm")
print(f"Fermi wave number k = {k*1e-9:.4f} nm^-1")
print(f"screening wave number s = {s*1e-9:.4f} nm^-1")
print(f"Fermi energy = {EF/e*1e3:.2f} meV")
print(f"Fermi velocity = {vF:.3e} m/s")
print(f"k d = {k*d:.3f}; s d = {s*d:.3f} (dimensionless)")
print(f"quantum lifetime, full integral = {tau_q*1e12:.3f} ps")
print(f"transport lifetime, full integral = {tau_t*1e12:.2f} ps")
print(f"lifetime ratio, full integral = {ratio:.2f}")
print(f"quantum lifetime, strong screening = {leading_q*1e12:.3f} ps")
print(f"transport lifetime, strong screening = {leading_t*1e12:.2f} ps")
print(f"ratio (2kd)^2 = {ratio_leading:.2f}")
print(f"ratio with first screening correction = {ratio_first:.2f}")
print(f"J0 = {J0:.4f}; J2 = {J2:.4f} (dimensionless)")
print(f"ratio (2kd)^2 J0/J2 = {ratio_small:.2f}")
print(f"mobility from remote donors = {e*tau_t/m*1e4:.3e} cm^2/(V s)")
print(f"quantum mean free path = {vF*tau_q*1e9:.1f} nm")
print(f"transport mean free path = {vF*tau_t*1e6:.2f} micrometre")
print(f"estimated level half-width hbar/(2 tau_q) = {hbar/(2*tau_q*e)*1e3:.3f} meV")
print(f"median angle, quantum rate = {median_q:.2f} degrees")
print(f"median angle, transport rate = {median_t:.2f} degrees")
print(f"largest single-donor phase, strong screening, 1/(kd) = {1/(k*d):.3f} rad")
print(f"random walk: mean collisions in tau_t = {counts.mean():.2f}")
print(f"random walk: velocity left at tau_t = {walk_velocity:.4f}")
print(f"expected velocity fraction 1/e = {np.exp(-1):.4f}")
print(f"momentum-sum / integral, quantum rate = {grid_q*tau_q:.4f}")
print(f"momentum-sum / integral, transport rate = {grid_t*tau_t:.4f}")
print(f"static response at q=3k / value below 2k = {response_3k:.4f}")
print(f"magnetic field = {B:.2f} T")
print(f"cyclotron radius = {R_c*1e9:.1f} nm")
print(f"omega_c tau_q = {omega_c*tau_q:.3f} (dimensionless)")
print(f"orbit / straight phase variance, strong screening = {orbit_correction:.4f}")
print(f"oscillation damping using tau_q = {damping_q:.4f}")
print(f"damping wrongly using tau_t = {damping_t:.4f}")
print(f"isotropic background lifetime = {tau_background*1e12:.1f} ps")
print(f"with background: quantum lifetime = {total_q*1e12:.3f} ps")
print(f"with background: transport lifetime = {total_t*1e12:.2f} ps")
print(f"with background: lifetime ratio = {total_t/total_q:.2f}")
print(f"correlated donors: quantum lifetime = {corr_q*1e12:.3f} ps")
print(f"correlated donors: transport lifetime = {corr_t*1e12:.2f} ps")
print(f"correlated donors: lifetime ratio = {corr_t/corr_q:.2f}")
for x, a, b in scan:
    print(f"d={x:2d} nm: tau_q={a*1e12:.3f} ps, "
          f"tau_t={b*1e12:.3f} ps, ratio={b/a:.2f}")
print("checks complete")
```

Output:

```
effective mass = 0.07 electron masses
relative permittivity = 13.0
electron density = 3.00e+11 cm^-2
donor density = 3.00e+11 cm^-2
donor distance d = 30.0 nm
Fermi wave number k = 0.1373 nm^-1
screening wave number s = 0.2035 nm^-1
Fermi energy = 10.26 meV
Fermi velocity = 2.271e+05 m/s
k d = 4.119; s d = 6.105 (dimensionless)
quantum lifetime, full integral = 0.608 ps
transport lifetime, full integral = 52.77 ps
lifetime ratio, full integral = 86.81
quantum lifetime, strong screening = 0.528 ps
transport lifetime, strong screening = 35.86 ps
ratio (2kd)^2 = 67.86
ratio with first screening correction = 90.09
J0 = 0.8669; J2 = 0.6671 (dimensionless)
ratio (2kd)^2 J0/J2 = 88.19
mobility from remote donors = 1.326e+06 cm^2/(V s)
quantum mean free path = 138.0 nm
transport mean free path = 11.98 micrometre
estimated level half-width hbar/(2 tau_q) = 0.541 meV
median angle, quantum rate = 4.21 degrees
median angle, transport rate = 16.65 degrees
largest single-donor phase, strong screening, 1/(kd) = 0.243 rad
random walk: mean collisions in tau_t = 86.77
random walk: velocity left at tau_t = 0.3625
expected velocity fraction 1/e = 0.3679
momentum-sum / integral, quantum rate = 0.9963
momentum-sum / integral, transport rate = 0.9995
static response at q=3k / value below 2k = 0.2546
magnetic field = 0.50 T
cyclotron radius = 180.7 nm
omega_c tau_q = 0.764 (dimensionless)
orbit / straight phase variance, strong screening = 1.0224
oscillation damping using tau_q = 0.0163
damping wrongly using tau_t = 0.9537
isotropic background lifetime = 50.0 ps
with background: quantum lifetime = 0.601 ps
with background: transport lifetime = 25.67 ps
with background: lifetime ratio = 42.75
correlated donors: quantum lifetime = 3.485 ps
correlated donors: transport lifetime = 95.30 ps
correlated donors: lifetime ratio = 27.35
d= 0 nm: tau_q=0.058 ps, tau_t=0.090 ps, ratio=1.54
d=10 nm: tau_q=0.245 ps, tau_t=2.951 ps, ratio=12.02
d=20 nm: tau_q=0.429 ps, tau_t=17.899 ps, ratio=41.74
d=30 nm: tau_q=0.608 ps, tau_t=52.766 ps, ratio=86.81
d=50 nm: tau_q=0.963 ps, tau_t=213.821 ps, ratio=222.10
checks complete
```
